**Bond-centred muonium: a saddle that relaxation turns into a minimum**

The program tests a three-orbital, three-electron model of muonium between two host atoms, with round parameters in the rough regime of silicon. Here $u$ is the outward displacement of each neighbour, $t$ and $b$ are the muon–hybrid and hybrid–hybrid hoppings, and $x$ and $y$ are muon displacements along and across the bond. It asserts the charging identity in a one-electron problem, the potential of a model atom against quadrature, and the character of the cage and bond-centre sites in the unperturbed potential. It also asserts that the closed forms for the energy and both muon curvatures agree with diagonalization and finite differences. With frozen neighbours the bond centre lies at 5.76 eV and is unstable across the bond. The curvature across the bond changes sign at $u=0.36$ Å, and the relaxed minimum lies at $u=0.44$ Å with energy $-0.17$ eV relative to the intact host plus distant muonium. Muon zero-point motion raises this to $+0.26$ eV after the neighbours are relaxed again. The last lines show how the result shifts with stiffness, muonium level and bond directionality, and estimate a neglected Coulomb term; the model does not rank the bond centre against a cage site.

## Numerical verification

```python
# RESULT UNDER TEST: a muon site is a minimum of the total energy, not of the
# electrostatic potential of the unperturbed crystal. A bond centre that is a
# saddle for a frozen host becomes a minimum after large outward relaxation.
# Model: two host hybrids + muonium 1s, three electrons, elastic back bonds.
#   x, y   muon displacement along / across the bond (angstrom)
#   u1, u2 outward displacements of the two neighbours (angstrom)
#   t, b   muon-hybrid and hybrid-hybrid hopping (eV)
# Energies are relative to the intact host plus a distant muonium atom.
# Parameters are round values in the rough regime of silicon.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import erf

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
COULOMB = HARTREE * BOHR                       # e^2/(4 pi eps0), eV angstrom
M_MU = sc.physical_constants['muon mass'][0]
HBAR2_M = sc.hbar**2 / M_MU / sc.e * 1e20      # eV angstrom^2

BOND = 2.35          # host bond length, angstrom
HALF = BOND / 2
V_BOND = 2.3         # host bond energy, eV
L_BOND = 0.7         # host hopping decay length, angstrom
C_MU = 3.3           # single muon-host bond energy, eV
D_MU = 1.48          # single muon-host bond length, angstrom
L_MU = 0.7           # muon hopping decay length, angstrom
K_BACK = 3.0         # back-bond stiffness per neighbour, eV/angstrom^2
ETA = 0.7            # directional share of the muon-hybrid hopping
Z_VAL = 4.0          # valence charge of a host atom
KAPPA = 2.4          # decay constant of its valence density, 1/angstrom


def hessian(f, point, h=3e-3):
    """Second derivatives by central differences."""
    p = np.array(point, float)
    n = len(p)
    out = np.zeros((n, n))
    steps = np.eye(n) * h
    for i in range(n):
        for j in range(i, n):
            si, sj = steps[i], steps[j]
            if i == j:
                val = (f(p + si) - 2 * f(p) + f(p - si)) / h**2
            else:
                val = (f(p + si + sj) - f(p + si - sj)
                       - f(p - si + sj) + f(p - si - sj)) / (4 * h**2)
            out[i, j] = out[j, i] = val
    return out


# ---- 1. Charging identity in a one-electron, one-dimensional problem ----
grid = np.linspace(-15, 17, 801)
dx = grid[1] - grid[0]
probe_at = 2.0                                  # bohr
host_well = -1 / np.sqrt(grid**2 + 1)
probe_well = -1 / np.sqrt((grid - probe_at)**2 + 1)
core_repulsion = 1 / np.sqrt(probe_at**2 + 1)


def charged_state(charge):
    w, v = eigh_tridiagonal(1 / dx**2 + host_well + charge * probe_well,
                            np.full(len(grid) - 1, -0.5 / dx**2),
                            select='i', select_range=(0, 0))
    density = v[:, 0]**2
    return w[0] + charge * core_repulsion, core_repulsion + density @ probe_well


nodes, weights = np.polynomial.legendre.leggauss(16)
charging = sum(0.5 * w * charged_state(0.5 * (s + 1))[1]
               for s, w in zip(nodes, weights))
e_none, phi_first = charged_state(0.0)
e_full = charged_state(1.0)[0]
assert abs(charging - (e_full - e_none)) < 1e-6
assert e_full - e_none < phi_first

# ---- 2. Unperturbed electrostatic potential of a diamond lattice ----
cell = 4 * BOND / np.sqrt(3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
rng = np.arange(-3, 4)
shifts = np.array(np.meshgrid(rng, rng, rng)).reshape(3, -1).T
atoms = cell * (shifts[:, None, :] + basis[None]).reshape(-1, 3)


def atom_potential(r):
    return COULOMB * Z_VAL * (1 / r + KAPPA / 2) * np.exp(-KAPPA * r)


def atom_density(r):
    return Z_VAL * KAPPA**3 / (8 * np.pi) * np.exp(-KAPPA * r)


def crystal_potential(p):
    return atom_potential(np.linalg.norm(atoms - p, axis=1)).sum()


for r in (0.6, 1.175, 2.5):
    inner = quad(lambda s: 4 * np.pi * s**2 * atom_density(s), 0, r)[0]
    outer = quad(lambda s: 4 * np.pi * s * atom_density(s), r, 30)[0]
    direct = COULOMB * ((Z_VAL - inner) / r - outer)
    assert abs(direct - atom_potential(r)) < 1e-5

bc_site = np.full(3, cell / 8)
cage_site = np.full(3, cell / 2)
phi_bc, phi_cage = crystal_potential(bc_site), crystal_potential(cage_site)
hess_bc = hessian(crystal_potential, bc_site)
hess_cage = hessian(crystal_potential, cage_site)
curv_bc = np.linalg.eigvalsh(hess_bc)
n_cage = atom_density(np.linalg.norm(atoms - cage_site, axis=1)).sum()
cage_curv = 4 * np.pi * COULOMB * n_cage / 3
assert np.allclose(hess_cage, cage_curv * np.eye(3), atol=2e-3)
assert curv_bc[1] < 0 < curv_bc[2] and phi_cage < phi_bc

# Neglected bond charge: shift some electrons from both atoms to the bond.
Q_SHIFT, WIDTH = 0.2, 0.5                       # electrons, angstrom


def bond_charge_potential(p):
    s = max(np.linalg.norm(p - bc_site), 1e-8)
    val = -Q_SHIFT * erf(s / (np.sqrt(2) * WIDTH)) / s
    for atom in (np.zeros(3), np.full(3, cell / 4)):
        r = np.linalg.norm(p - atom)
        val += Q_SHIFT / 2 * (1 / r - (1 / r + KAPPA / 2) * np.exp(-KAPPA * r))
    return COULOMB * val


curv_bc_charge = np.linalg.eigvalsh(
    hess_bc + hessian(bond_charge_potential, bc_site))
phi_shift = bond_charge_potential(bc_site)


# ---- 3. Total energy by diagonalization of the three-orbital model ----
def orbital_matrix(x, y, u1, u2, level=0.0, eta=ETA):
    x, y, u1, u2 = np.broadcast_arrays(x, y, u1, u2)
    left, right = HALF + u1 + x, HALF + u2 - x
    d1, d2 = np.hypot(left, y), np.hypot(right, y)
    q1, q2 = np.exp(-(d1 - D_MU) / L_MU), np.exp(-(d2 - D_MU) / L_MU)
    p = np.exp(-(u1 + u2) / L_BOND)
    h = np.zeros(x.shape + (3, 3))
    h[..., 0, 1] = h[..., 1, 0] = -C_MU * q1 * (1 - eta + eta * left / d1)
    h[..., 1, 2] = h[..., 2, 1] = -C_MU * q2 * (1 - eta + eta * right / d2)
    h[..., 0, 2] = h[..., 2, 0] = -V_BOND * p
    h[..., 1, 1] = level
    return h, C_MU * (q1**2 + q2**2) + V_BOND * p**2


def energy(x, y, u1, u2, k=K_BACK, level=0.0, eta=ETA):
    h, repulsion = orbital_matrix(x, y, u1, u2, level, eta)
    e = np.linalg.eigvalsh(h)
    elastic = 0.5 * k * (np.asarray(u1)**2 + np.asarray(u2)**2)
    return 2 * e[..., 0] + e[..., 1] + repulsion + elastic + V_BOND - level


# ---- 4. Closed forms at the bond centre ----
def closed_forms(u):
    d = HALF + u
    q, p = np.exp(-(d - D_MU) / L_MU), np.exp(-2 * u / L_BOND)
    t, b = C_MU * q, V_BOND * p
    big_q = np.sqrt(b**2 + 8 * t**2)
    e = 2 * C_MU * q**2 - big_q + V_BOND * p**2 + K_BACK * u**2 + V_BOND
    slope = (-4 * C_MU * q**2 + 8 * t**2 / big_q) / L_MU
    across = slope / d + ETA * 8 * t**2 / big_q / d**2
    along = 8 / L_MU**2 * (C_MU * q**2 - t**2 * (4 * t**2 - b**2)
                           / (2 * big_q * (t**2 - b**2)))
    return e, across, along, slope, t, b


for u in (0.0, 0.2, 0.4, 0.5):
    e, across, along, slope, t, b = closed_forms(u)
    assert t > b
    assert abs(e - energy(0, 0, u, u)) < 1e-9
    muon_h = hessian(lambda p: energy(p[0], p[1], u, u), [0, 0], 1e-3)
    assert abs(muon_h[0, 0] - along) < 5e-3
    assert abs(muon_h[1, 1] - across) < 5e-3

u_rel = minimize_scalar(lambda u: closed_forms(u)[0], bounds=(0, 0.9),
                        method='bounded', options={'xatol': 1e-9}).x
e_fro, kp_fro, kl_fro, slope_fro, t_fro, b_fro = closed_forms(0.0)
e_rel, kp_rel, kl_rel, slope_rel, t_rel, b_rel = closed_forms(u_rel)
assert kp_fro < 0 < kl_fro and kp_rel > 0 and kl_rel > 0
u_onset = brentq(lambda u: closed_forms(u)[1], 0.0, u_rel)
assert 0 < u_onset < u_rel
force = -(energy(0, 0, 1e-4, 0) - energy(0, 0, -1e-4, 0)) / 2e-4

# The whole system, muon and neighbours together, is at a minimum.
full_h = hessian(lambda p: energy(*p), [0, 0, u_rel, u_rel], 1e-3)
full_curv = np.linalg.eigvalsh(full_h)
assert full_curv[0] > 0
found = minimize(lambda p: float(energy(*p)), [0.1, 0.2, 0.40, 0.45],
                 method='BFGS').x
assert np.allclose(found, [0, 0, u_rel, u_rel], atol=3e-3)

# With the neighbours frozen the muon runs downhill away from the axis.
ys = np.linspace(0, 2.0, 81)
frozen_path = energy(0, ys, 0, 0)
assert np.all(np.diff(frozen_path) < 0)

# The odd electron has a node at the muon.
orbitals = np.linalg.eigh(orbital_matrix(0, 0, u_rel, u_rel)[0])[1]
odd_weight = orbitals[1, 1]**2
pair_weight = orbitals[1, 0]**2
assert odd_weight < 1e-12

# Escape: for each y take the lowest energy on a limited grid, with x up to
# 1 A and each neighbour displacement up to 0.8 A. A path with larger x can
# be lower, so this is not the barrier of the full model.
scan_y = np.linspace(0, 2, 21)
scan_x = np.linspace(0, 1, 21)
scan_u = np.linspace(0, 0.8, 17)
floor = np.array([energy(scan_x[:, None, None], y, scan_u[None, :, None],
                         scan_u[None, None, :]).min() for y in scan_y])
barrier = floor.max() - e_rel
assert barrier > 0.1

# ---- 5. Quantum motion of the muon between clamped neighbours ----
def ground_state(potential, nx=61, nr=40, x_max=0.9, r_max=1.3):
    xs = np.linspace(-x_max, x_max, nx + 2)[1:-1]
    hx, hr = xs[1] - xs[0], r_max / nr
    rs = (np.arange(nr) + 0.5) * hr
    tx = diags([np.full(nx - 1, -1.), np.full(nx, 2.), np.full(nx - 1, -1.)],
               [-1, 0, 1]) / hx**2
    off = -np.arange(1, nr) * hr / np.sqrt(rs[:-1] * rs[1:])
    tr = diags([off, np.full(nr, 2.), off], [-1, 0, 1]) / hr**2
    pot = potential(xs[:, None], rs[None, :])
    ham = HBAR2_M / 2 * (kron(tx, identity(nr)) + kron(identity(nx), tr))
    ham = (ham + diags(pot.ravel())).tocsc()
    w, v = eigsh(ham, k=1, sigma=pot.min() - 0.01, which='LM',
                 v0=np.ones(nx * nr))
    prob = (v[:, 0]**2).reshape(nx, nr)
    return (w[0], np.sqrt((prob.sum(1) * xs**2).sum()),
            np.sqrt((prob.sum(0) * rs**2).sum()))


harmonic = (0.5 * np.sqrt(HBAR2_M * kl_rel) + np.sqrt(HBAR2_M * kp_rel))
check = ground_state(lambda x, r: 0.5 * kl_rel * x**2 + 0.5 * kp_rel * r**2)[0]
assert abs(check - harmonic) < 3e-3             # grid spacing and box edge
zero_point = ground_state(lambda x, r: energy(x, r, u_rel, u_rel))[0] - e_rel
u_quant = minimize_scalar(
    lambda u: ground_state(lambda x, r: energy(x, r, u, u))[0],
    bounds=(0.3, 0.7), method='bounded', options={'xatol': 1e-4}).x
e_quant, rms_x, rms_r = ground_state(
    lambda x, r: energy(x, r, u_quant, u_quant))
assert u_quant > u_onset

# ---- 6. Printed results ----
print('INPUTS (round, roughly silicon-like)')
print(f'host bond length {BOND:.2f} A; bond energy {V_BOND:.1f} eV')
print(f'muon bond: {C_MU:.1f} eV at {D_MU:.2f} A')
print(f'decay lengths: host {L_BOND:.1f} A, muon {L_MU:.1f} A')
print(f'back-bond stiffness {K_BACK:.1f} eV/A^2; eta {ETA:.1f}')
print(f'atom: valence charge {Z_VAL:.0f} e, kappa {KAPPA:.1f} 1/A')
print('CHARGING TEST (one electron, one dimension)')
print(f'probe distance {probe_at:.1f} bohr')
print(f'first-order potential {phi_first*HARTREE:.3f} eV')
print(f'full energy change {(e_full-e_none)*HARTREE:.3f} eV')
print(f'charging integral {charging*HARTREE:.3f} eV')
print('UNPERTURBED ELECTROSTATIC POTENTIAL')
print(f'bond centre {phi_bc:.2f} eV; cage site {phi_cage:.2f} eV')
print(f'BC curvature across {curv_bc[0]:.2f}, along {curv_bc[2]:.2f} eV/A^2')
print(f'cage curvature, each direction {cage_curv:.2f} eV/A^2')
print(f'bond charge tried {Q_SHIFT:.1f} e, width {WIDTH:.1f} A')
print(f'its shift of BC potential {phi_shift:.2f} eV')
print(f'BC lowest curvature with it {curv_bc_charge[0]:.2f} eV/A^2')
print('FROZEN NEIGHBOURS')
print(f'BC energy {e_fro:.3f} eV; muon-host distance {HALF:.3f} A')
print(f'hopping t {t_fro:.3f} eV, b {b_fro:.3f} eV')
print(f'curvature across {kp_fro:.2f}, along {kl_fro:.2f} eV/A^2')
print(f'outward force per neighbour {force:.2f} eV/A')
print(f'energy 2 A off axis {frozen_path[-1]:.3f} eV')
print('RELAXED NEIGHBOURS')
print(f'threshold displacement {u_onset:.3f} A each')
print(f'relaxed displacement {u_rel:.3f} A each')
print(f'muon-host distance {HALF+u_rel:.3f} A')
print(f'host bond opening {200*u_rel/BOND:.1f} percent')
print(f'BC energy {e_rel:.3f} eV = {e_rel/HARTREE:.5f} hartree')
print(f'energy gained by relaxation {e_fro-e_rel:.3f} eV')
print(f'elastic cost {K_BACK*u_rel**2:.3f} eV')
print(f'hopping t {t_rel:.3f} eV, b {b_rel:.3f} eV')
print(f'remaining slope dF/dd {slope_rel:.2f} eV/A')
print(f'curvature across {kp_rel:.2f}, along {kl_rel:.2f} eV/A^2')
print(f'lowest curvature, whole system {full_curv[0]:.2f} eV/A^2')
print(f'odd-electron weight on muon {odd_weight:.1e}')
print(f'escape barrier within limited x range {barrier:.2f} eV')
print('MUON ZERO-POINT MOTION')
print(f'harmonic {harmonic:.3f} eV; grid {zero_point:.3f} eV')
print(f'displacement relaxed with it {u_quant:.3f} A each')
print(f'BC energy with it {e_quant:.3f} eV')
print(f'rms spread along {rms_x:.2f} A, across {rms_r:.2f} A')
print('NEGLECTED EFFECTS: u (A), E (eV), K across, K along (eV/A^2)')
for label, change in (('stiffness 2 eV/A^2', {'k': 2.0}),
                      ('stiffness 4 eV/A^2', {'k': 4.0}),
                      ('muonium level -2 eV', {'level': -2.0}),
                      ('eta 0.5', {'eta': 0.5})):
    u = minimize_scalar(lambda s: float(energy(0, 0, s, s, **change)),
                        bounds=(0, 0.9), method='bounded').x
    hh = hessian(lambda p: energy(p[0], p[1], u, u, **change), [0, 0], 1e-3)
    print(f'{label}: {u:.3f}, {energy(0, 0, u, u, **change):.3f}, '
          f'{hh[1, 1]:.2f}, {hh[0, 0]:.2f}')
coulomb_1s = 5 / 8 * HARTREE
print(f'1s self-repulsion {coulomb_1s:.1f} eV')
print(f'pair-orbital weight on muon {pair_weight:.3f}')
print(f'1s repulsion vs two-centre bond '
      f'{coulomb_1s*(pair_weight**2-0.25):.2f} eV')
print(f'thermal energy at 300 K {sc.k*300/sc.e:.4f} eV')
print('finished without a failed check')
```

Printed output:

```
INPUTS (round, roughly silicon-like)
host bond length 2.35 A; bond energy 2.3 eV
muon bond: 3.3 eV at 1.48 A
decay lengths: host 0.7 A, muon 0.7 A
back-bond stiffness 3.0 eV/A^2; eta 0.7
atom: valence charge 4 e, kappa 2.4 1/A
CHARGING TEST (one electron, one dimension)
probe distance 2.0 bohr
first-order potential -1.335 eV
full energy change -3.835 eV
charging integral -3.835 eV
UNPERTURBED ELECTROSTATIC POTENTIAL
bond centre 14.60 eV; cage site 2.17 eV
BC curvature across -32.33, along 114.47 eV/A^2
cage curvature, each direction 3.12 eV/A^2
bond charge tried 0.2 e, width 0.5 A
its shift of BC potential -2.50 eV
BC lowest curvature with it -27.16 eV/A^2
FROZEN NEIGHBOURS
BC energy 5.763 eV; muon-host distance 1.175 A
hopping t 5.102 eV, b 2.300 eV
curvature across -13.81, along 59.49 eV/A^2
outward force per neighbour 18.41 eV/A
energy 2 A off axis 0.276 eV
RELAXED NEIGHBOURS
threshold displacement 0.356 A each
relaxed displacement 0.444 A each
muon-host distance 1.619 A
host bond opening 37.8 percent
BC energy -0.170 eV = -0.00625 hartree
energy gained by relaxation 5.933 eV
elastic cost 0.592 eV
hopping t 2.705 eV, b 0.647 eV
remaining slope dF/dd -1.78 eV/A
curvature across 0.94, along 3.67 eV/A^2
lowest curvature, whole system 0.94 eV/A^2
odd-electron weight on muon 2.8e-32
escape barrier within limited x range 0.91 eV
MUON ZERO-POINT MOTION
harmonic 0.370 eV; grid 0.431 eV
displacement relaxed with it 0.452 A each
BC energy with it 0.260 eV
rms spread along 0.19 A, across 0.44 A
NEGLECTED EFFECTS: u (A), E (eV), K across, K along (eV/A^2)
stiffness 2 eV/A^2: 0.475, -0.381, 1.17, 2.11
stiffness 4 eV/A^2: 0.419, 0.016, 0.72, 5.07
muonium level -2 eV: 0.464, -0.267, 0.97, 1.09
eta 0.5: 0.444, -0.170, 0.35, 3.67
1s self-repulsion 17.0 eV
pair-orbital weight on muon 0.458
1s repulsion vs two-centre bond -0.69 eV
thermal energy at 300 K 0.0259 eV
finished without a failed check
```
